\section*{Vinylsilane Branching in the Chalk–Harrod and Modified Chalk–Harrod Cycles, part 2}

A metal fragment M catalyses the addition of a silane S, HSiR$_3$, to ethylene E. The products are ethylsilane, C$_2$H$_5$SiR$_3$, and vinylsilane, CH$_2$=CHSiR$_3$. We seek $F$, the fraction of vinylsilane among these silylated products as they form. Besides bare M, the catalyst states are
\begin{align*}
\mathrm{A}&=\mathrm{M(H)(SiR_3)}, &
\mathrm{P}&=\mathrm{M(SiR_3)(CH_2CH_3)},\\
\mathrm{Q}&=\mathrm{M(H)(CH_2CH_2SiR_3)}, &
\mathrm{V}&=\mathrm{M(H)_2(CH_2{=}CHSiR_3)},\\
\mathrm{D}&=\mathrm{M(H)_2}.
\end{align*}
Ethylene inserts into the M--H bond of A to give P, or into its M--Si bond to give Q. The steps of the basic scheme are
\begin{align*}
\mathrm{M+S}&\rightleftharpoons\mathrm{A} &&(k_o,\;k_{-o}),\\
\mathrm{A+E}&\rightleftharpoons\mathrm{P} &&(k_H,\;k_{-H}),\\
\mathrm{P}&\to\mathrm{M}+\text{ethylsilane} &&(r_P),\\
\mathrm{A+E}&\rightleftharpoons\mathrm{Q} &&(k_s,\;k_{-s}),\\
\mathrm{Q}&\to\mathrm{M}+\text{ethylsilane} &&(r_0),\\
\mathrm{Q+S}&\to\mathrm{A}+\text{ethylsilane} &&(r_1),\\
\mathrm{Q}&\rightleftharpoons\mathrm{V} &&(k_\beta,\;k_{-\beta}),\\
\mathrm{V}&\to\mathrm{D}+\text{vinylsilane} &&(d),\\
\mathrm{D+E}&\to\mathrm{M}+\text{ethane} &&(k_e),\\
\mathrm{D}&\to\mathrm{M+H_2} &&(k_g).
\end{align*}
The silane-assisted step, $r_1$, is a model assumption. Square brackets denote concentrations in mol/L. Constants are in L/mol/s for steps with a dissolved reactant and in 1/s otherwise.

Let $p_X$ be the fraction of catalyst in state X, and $v_V$ the rate of forming vinylsilane per catalyst molecule. A first derivation, from steady-state balances for these populations, gave
\begin{equation}
F=\frac{k_sb}{\kappa_H\Sigma+k_s(r_Q+b)}
=\frac{F_0}{1+[\mathrm S]/S_{1/2}}, \label{recall}
\end{equation}
with
\begin{equation}
\kappa_H=\frac{k_Hr_P}{k_{-H}+r_P},\quad
b=\frac{k_\beta d}{k_{-\beta}+d},\quad
\Sigma=k_{-s}+r_Q+b. \label{recall2}
\end{equation}
Here $r_Q=r_0+r_1[\mathrm S]$, $F_0$ is the fraction at vanishing silane, and $S_{1/2}$ is the silane concentration that halves it.

The example takes 353 K, with 2 mol/L ethylene, 1 mol/L silane and 0.1 mmol/L catalyst at the start. Its constants follow from free-energy barriers through $k=(k_BT/h)\exp(-\Delta G^\ddagger/RT)$. In the units above, they are $k_H=4925$, $k_{-H}=2492$, $r_P=1.384$, $k_s=21.13$, $k_{-s}=0.01174$, $r_0=58.72$, $r_1=82.56$, $k_\beta=322.6$, $k_{-\beta}=9736$, $d=1260$, $k_e=1772$ and $k_g=58.72$, so that $\kappa_H=2.734$ L/mol/s. The initial turnover frequency is 9.2 silylated molecules per catalyst and second.

\subsection{Following one catalyst molecule}

The same fraction can be found without populations. Follow one catalyst molecule until it releases its next silylated product. Let $f_X$ be the probability that this product is vinylsilane, given that the catalyst is now in state X. Each step is assumed to be memoryless: the chance of leaving a state by a given exit is the rate of that exit divided by the sum of all exit rates. Take the silane concentration as fixed for now.

From P the catalyst either makes ethylsilane, which contributes zero to $f_P$, or returns to A. Therefore
\begin{equation}
f_P=\frac{k_{-H}}{k_{-H}+r_P}\,f_A. \label{fp}
\end{equation}
From V it either releases vinylsilane, which contributes one, or returns to Q:
\begin{equation}
f_V=\frac{d+k_{-\beta}f_Q}{k_{-\beta}+d}. \label{fv}
\end{equation}
From Q it can return to A, make ethylsilane or go to V:
\begin{equation}
(k_{-s}+r_Q+k_\beta)f_Q=k_{-s}f_A+k_\beta f_V. \label{fq}
\end{equation}
Substitution of (\ref{fv}) gives
\begin{equation}
\left(k_{-s}+r_Q+k_\beta-\frac{k_\beta k_{-\beta}}{k_{-\beta}+d}\right)f_Q
=k_{-s}f_A+\frac{k_\beta d}{k_{-\beta}+d}.
\end{equation}
The last two terms in the bracket sum to $b$, and the last term on the right is also $b$. Hence
\begin{equation}
\Sigma f_Q=k_{-s}f_A+b. \label{fq2}
\end{equation}

The bare fragment can only add silane and become A, without making a product on the way, so $f_M=f_A$. From A the exits are silane loss and the two insertions:
\begin{equation}
\bigl(k_{-o}+k_H[\mathrm E]+k_s[\mathrm E]\bigr)f_A
=k_{-o}f_M+k_H[\mathrm E]f_P+k_s[\mathrm E]f_Q. \label{fa}
\end{equation}
Because $f_M=f_A$, the silane-loss terms cancel. Every remaining term contains $[\mathrm E]$, which divides out. With (\ref{fp}) and (\ref{fq2}),
\begin{equation}
k_H\left(1-\frac{k_{-H}}{k_{-H}+r_P}\right)f_A
+k_s\left(1-\frac{k_{-s}}{\Sigma}\right)f_A=\frac{k_sb}{\Sigma}. \label{fa2}
\end{equation}
The first bracket is $r_P/(k_{-H}+r_P)$, so the first coefficient is $\kappa_H$. The second bracket is $(r_Q+b)/\Sigma$. Multiplication by $\Sigma$ gives
\begin{equation}
f_A=\frac{k_sb}{\kappa_H\Sigma+k_s(r_Q+b)}=F. \label{same}
\end{equation}

It remains to connect one event with many. After releasing ethylsilane, the catalyst is in M or A. After releasing vinylsilane, it is in D, which goes to M without making a silylated product. Each new search therefore starts with the same probability $f_M=f_A$. At fixed silane concentration, successive silylated products are independent draws, and their long-run vinylsilane fraction is $F$.

\subsection{What the two derivations assume}

Both derivations use first-order kinetics in the catalyst and treat product release as final. They differ in their treatment of time. The balance derivation assumes stationary populations and compares rates at one moment. The path derivation assumes no stationary population; it counts which product comes next, whatever the waiting time.

The difference is visible just after a batch of catalyst has been prepared in state A. At short time $t$, to leading order,
\begin{equation}
p_P\simeq k_H[\mathrm E]t,\qquad
p_Q\simeq k_s[\mathrm E]t,\qquad
p_V\simeq\tfrac12k_\beta k_s[\mathrm E]t^2. \label{short}
\end{equation}
Ethylsilane forms from P and Q at a rate proportional to $t$, while vinylsilane forms from V at a rate proportional to $t^2$. The instantaneous vinylsilane fraction starts at zero. The probability that a given catalyst releases vinylsilane as its first silylated product is nevertheless $F$. The early rates favour the shorter path, and later events restore the count.

The path result also tolerates a changing ethylene concentration, provided ethylene remains available and a product eventually forms. For the values found above, the silane-loss terms in (\ref{fa}) cancel, and the insertion terms balance for every $[\mathrm E]$. The balance derivation needs ethylene to vary slowly enough for the populations to follow. A changing silane concentration alters $r_Q$ when $r_1$ is nonzero, so both forms of the result then require it to vary little during one turnover.

In return, the balance derivation gives populations and the turnover frequency, which the probabilities $f_X$ do not contain. It also extends directly to reversible product release by the use of net rates. In the path derivation, a released vinylsilane that can bind again is no longer a final outcome, and the event being counted must be redefined.

\subsection{Selectivity in numbers}

The example uses round barriers and the constants they imply at 353 K. In the numerical output, the labels \texttt{CSi\_join} and \texttt{CH\_join} denote the two reductive eliminations, and \texttt{CH\_assist} denotes the silane-assisted one. At 1 mol/L silane,
\begin{align}
r_Q&=58.72+82.56\times1=141.3\ \mathrm{s^{-1}},\\
b&=\frac{322.6\times1260}{9736+1260}=37.0\ \mathrm{s^{-1}},\\
\Sigma&=0.012+141.3+37.0=178.3\ \mathrm{s^{-1}}.
\end{align}
Equation (\ref{recall}) then gives
\begin{equation}
F=\frac{21.13\times36.98}{2.734\times178.3+21.13\times178.3}=0.184. \label{num}
\end{equation}
The sum $r_Q+b$ in the second term differs from $\Sigma$ by only 0.012 s$^{-1}$, since return by beta-silyl elimination is slow for these barriers.

The fraction stays at 18.4\% when ethylene is changed from 0.2 to 5 mol/L at 1 mol/L silane. At 2 mol/L ethylene, it falls from 31.5\% to 6.4\% when silane is raised from 0.1 to 5 mol/L. The two parameters of the silane law are $F_0=34.2\%$ and $S_{1/2}=1.16$ mol/L.

\subsection{Hydrogen balance and a batch reaction}

Vinylsilane formation leaves two hydrogens on the metal. In the steady state the inflow to D equals its outflow, so
\begin{equation}
v_V=k_e[\mathrm E]p_D+k_gp_D. \label{hyd}
\end{equation}
The terms on the right are the rates of forming ethane and hydrogen. Each vinylsilane is thus accompanied by one of these molecules. The share that becomes ethane is
\begin{equation}
q=\frac{k_e[\mathrm E]}{k_g+k_e[\mathrm E]}. \label{q}
\end{equation}

Let $x$ be the silane consumed per litre, and neglect the small amount held by the catalyst. Each silylated product uses one silane and one ethylene. A fraction $F$ of these products is vinylsilane, and a share $q$ of those events uses a second ethylene to make ethane. Thus
\begin{equation}
\frac{d[\text{vinylsilane}]}{dx}=F,\qquad
\frac{d[\mathrm E]}{dx}=-(1+Fq). \label{batch}
\end{equation}
Since $[\mathrm S]=S_i-x$ and $F$ depends on silane alone, the first equation integrates directly. Between initial and final silane concentrations $S_i$ and $S_f$,
\begin{equation}
[\text{vinylsilane}]=\int_{S_f}^{S_i}\frac{F_0\,ds}{1+s/S_{1/2}}
=F_0S_{1/2}\ln\frac{S_{1/2}+S_i}{S_{1/2}+S_f}. \label{integral}
\end{equation}

For 90\% consumption of 1 mol/L silane,
\begin{equation}
0.3421\times1.1592\,\ln\frac{2.1592}{1.2592}=0.214\ \mathrm{mol/L}.
\end{equation}
Integration of every catalyst and solute concentration, with 0.1 mmol/L catalyst and 2 mol/L initial ethylene, also gives 0.214 mol/L. It yields 0.686 mol/L ethylsilane, 0.209 mol/L ethane and 0.005 mol/L hydrogen. The mean vinylsilane fraction is 23.8\%, above the initial 18.4\% because silane becomes scarce during the run. The run takes 1079 s, whereas a turnover takes about $1/9.2=0.11$ s at the start. This separation of times supports the use of steady populations.

\subsection{Effects left out}

The following estimates use further round barriers, so they show sensitivity rather than corrections for a particular complex. Except where stated, they refer to the initial concentrations, where the basic scheme gives $F=18.4\%$.

A leading-order tunnelling factor for an assumed barrier frequency of 1000 cm$^{-1}$ is 1.69. Applied to the M--H insertion pair, the C--H eliminations and the $\mathrm{Q}\rightleftharpoons\mathrm{V}$ pair, it lowers $F$ to 12.4\%. This is only a rough estimate, because the leading order is poorly converged at this frequency and temperature: the complete expression for a parabolic barrier gives a factor of 2.28 and a larger drop in $F$. The elimination constant $r_Q$ grows by the full factor. In contrast, $b$ changes little: its forward and return steps grow equally, while vinylsilane loss does not.

Reinsertion of vinylsilane in the other direction gives an alpha-silylalkyl complex, which can also eliminate ethylsilane. Including it lowers $F$ to 16.8\%. A second ethylene can insert into the M--Si bond of P. With a barrier of 90 kJ/mol, and with every such event counted as vinylsilane plus ethane, $F$ rises to 22.9\%. This route still makes its C--Si bond by M--Si insertion.

At the final batch composition, rebinding of vinylsilane to D lowers the net fraction from 31.5\% to 28.8\%. Rebinding of all the dissolved hydrogen lowers the turnover frequency only from 7.204 to 7.201 s$^{-1}$. The fastest bimolecular step is about $10^{-5}$ of the estimated diffusion limit, so mixing on the molecular scale does not restrict these rates.

An error in the barrier for vinylsilane loss can shift $F$ by more than any of the effects estimated above. Lowering or raising it by 4 kJ/mol, with the other barriers fixed, gives $F=38\%$ or $6\%$. An error of this size in this barrier outweighs the omitted steps at the barriers assumed for them above. Those barriers are equally uncertain: with 86 instead of 90 kJ/mol for the second insertion, $F$ is 34\%. The other two barriers in $b$ matter at least as much as the loss barrier. The same shifts applied to $k_\beta$ alone give 45\% or 6\%, and applied to $k_{-\beta}$ alone they give 6\% or 38\%. The selectivity is less sensitive to the remaining barriers of the basic scheme.

\subsection{Relation to real hydrosilylation}

The parameters are meant to lie in the rough regime of rhodium-catalysed hydrosilylation in warm solution, where vinylsilane can accompany the saturated product. They do not describe a named complex. The catalyst loading is 100 molecules per million silane molecules. The initial turnover frequency corresponds to about 33\,000 per hour. An ethylene concentration of 2 mol/L at 353 K would require a pressurized reactor, roughly at tens of bar in a hydrocarbon solvent. A reactor fed with ethylene at lower pressure would run at a different rate, but (\ref{integral}) would give the same vinylsilane yield for the same silane consumption, as long as the basic scheme holds. Real mixtures break the assumption of final product release as vinylsilane accumulates; for the model barriers and the batch above, rebinding to D alone lowers the fraction being formed at the end of the run by about three percentage points, and the fraction in the collected product by about one. Vinylsilane is itself an alkene and can also insert at A, which is not included in this figure. If it inserted into M--Si with the same barrier as ethylene and the new alkyl had the same exits as Q, the batch would give about 0.15 instead of 0.21 mol/L vinylsilane. At lower ethylene concentration the dihydride D lives longer, so rebinding matters more and the yield does depend on ethylene. Catalyst activation and decay are also absent. They would alter the reaction time, and they would alter $F$ if they produced species with different branching constants.

Within this scheme, low silane concentration favours vinylsilane if silane assists C--H elimination from Q. Slow silane addition would then raise the vinylsilane fraction, at most to $F_0$, whereas adding ethylene at fixed silane would not. The second part holds only for the basic scheme: with the second insertion at 90 kJ/mol, $F$ rises from 19\% to 29\% as ethylene goes from 0.2 to 5 mol/L, and rebinding of vinylsilane to D also makes excess ethylene favourable. For a substituted alkene, M--Si insertion can leave beta hydrogens on both sides of the metal-bound carbon. Elimination away from silicon then gives an allylsilane, and the scheme needs a further exit from Q.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature: 353 K
Start: ethylene 2.0, silane 1.0 mol/L
Catalyst: 0.10 mmol/L
Step: barrier (kJ/mol), rate constant (1/s or L/mol/s)
  add: 50, 2.938e+05 L/mol/s
  release: 80, 10.69 1/s
  H_insert: 62, 4925 L/mol/s
  H_return: 64, 2492 1/s
  CSi_join: 86, 1.384 1/s
  Si_insert: 78, 21.13 L/mol/s
  Si_return: 100, 0.01174 1/s
  CH_join: 75, 58.72 1/s
  CH_assist: 74, 82.56 L/mol/s
  betaH: 70, 322.6 1/s
  reinsert: 60, 9736 1/s
  vinyl_loss: 66, 1260 1/s
  hydrogenate: 65, 1772 L/mol/s
  H2_loss: 75, 58.72 1/s
Bond search, M-H only, vinylsilane: False
Bond search, M-Si only, vinylsilane: True
Populations (%): M 0.00254, A 19.2, P 76, Q 4.56, V 0.134, D 0.0468
Effective M-H product constant kappaH: 2.734 L/mol/s
Effective vinyl branch constant b: 36.98 1/s
M-H/M-Si insertion rate ratio: 233.1
P returns per C-Si elimination: 1800
Turnover frequency at start: 9.182 1/s
Ethylsilane made by M-H insertion: 14.04 %
Vinylsilane fraction at start: 18.37 %
F at ethylene 0.2, 5 mol/L: 18.37, 18.37 %
F at silane 0.1, 5 mol/L: 31.50, 6.44 %
F without silane assistance: 34.21 %
Silane concentration halving F: 1.1592 mol/L
F, M-H barrier -10, +10, +25 kJ/mol: 18.37, 18.40, 20.06 %
Batch time to 90% silane consumption: 1078.6 s
Batch final E: 0.89137 mol/L
Batch final ethyl: 0.68605 mol/L
Batch final vinyl: 0.21385 mol/L
Batch final ethane: 0.20866 mol/L
Batch final H2: 0.00518 mol/L
Batch vinylsilane fraction: 23.76 %
Reduced batch vinylsilane: 0.21387 mol/L
Tunnelling: 1000 1/cm, factor 1.692, F 12.36 %
Alpha barriers in, out, join (kJ/mol): 64 80 85
F with alpha-silyl isomer: 16.84 %
Second insertion: barrier 90 kJ/mol, F 22.89 %
Final F without, with vinyl rebinding: 31.50, 28.79 %; barrier 66 kJ/mol
Final turnover without, with H2 rebinding: 7.204, 7.201 1/s; barrier 50 kJ/mol
F for vinyl-loss barrier -4, +4 kJ/mol: 38.44, 6.04 %
Viscosity: 0.3 mPa s; diffusion limit: 2.61e+10 L/mol/s
Fastest bimolecular step/diffusion limit: 1.13e-05
\end{verbatim}
